\section*{Conductance Peak of a Single Surface-State Level at a Semiconductor Electrode}

\section{The rate equation}

\noindent\textbf{Q.} A surface state stores charge. I would draw it as a capacitor, and a capacitor has no conductance. Where could a conductance come from?

\noindent\textbf{A.} From the time the state needs to fill. Take an n-type electrode in depletion, in the dark, with $N$ states per unit area, all at energy $E_t$. Let them exchange electrons only with the conduction band, and let $f$ be the occupied fraction. Capture needs a free electron and an empty state; emission needs a filled state:
\begin{equation}
\frac{df}{dt}=c\,n_s(1-f)-e f .
\label{rate}
\end{equation}
Here $n_s$ is the electron density at the surface, $c$ the capture coefficient and $e$ the emission rate (the elementary charge is $q$).

\noindent\textbf{Q.} Is $e$ a free parameter?

\noindent\textbf{A.} No. In equilibrium the two terms cancel, so $e=c\,n_s(1-f)/f$. For nondegenerate electrons $n_s=N_c e^{-(E_c-E_F)/kT}$, with $N_c$ the band density of states and $E_c$ the band edge at the surface. The Fermi function gives $(1-f)/f=e^{(E_t-E_F)/kT}$. In the product $E_F$ drops out:
\begin{equation}
e=c\,n_1,\qquad n_1=N_c\,e^{-(E_c-E_t)/kT}.
\label{n1}
\end{equation}
A degeneracy factor of the level would multiply $n_1$ by a constant; I absorb it in $E_t$, which is then an effective level. The steady state of (\ref{rate}) is
\begin{equation}
f_0=\frac{n_s}{n_s+n_1},\qquad 1-f_0=\frac{n_1}{n_s+n_1}.
\label{f0}
\end{equation}

\section{The small-signal response}

\noindent\textbf{Q.} You measure a current, not an occupation. What connects them?

\noindent\textbf{A.} The surface potential. Let $\phi$ be the potential of the surface relative to the bulk, and $\psi=-\phi>0$ the band bending. If the electrons stay in equilibrium with the bulk up to the surface, then $n_s=N_D e^{\phi/V_T}$, with $N_D$ the donor density and $V_T=kT/q$. A small change $\delta\phi\,e^{i\omega t}$, with $|\delta\phi|\ll V_T$, gives $\delta n_s=n_s\,\delta\phi/V_T$. To first order, (\ref{rate}) becomes
\begin{equation}
i\omega\,\delta f=c(1-f_0)\,\delta n_s-c(n_s+n_1)\,\delta f .
\end{equation}
The factor multiplying $-\delta f$ is a relaxation rate, so define
\begin{equation}
\tau=\frac{1}{c(n_s+n_1)} .
\label{tau}
\end{equation}
Solve for $\delta f$, multiply numerator and denominator by $\tau$, and use $c\,n_s\tau=f_0$ from (\ref{f0}):
\begin{equation}
\delta f=\frac{c\,n_s(1-f_0)}{i\omega+1/\tau}\,\frac{\delta\phi}{V_T}
=\frac{f_0(1-f_0)}{1+i\omega\tau}\,\frac{\delta\phi}{V_T}.
\end{equation}
Electrons that fill the states travel from bulk to surface, so the conventional current runs from surface to bulk and equals $qN\,df/dt$. Its amplitude divided by $\delta\phi$ is the admittance per area
\begin{equation}
Y_{ss}=\frac{i\omega C_{ss}}{1+i\omega\tau},\qquad
C_{ss}=\frac{qN}{V_T}f_0(1-f_0).
\label{yss}
\end{equation}
Its inverse is $1/(i\omega C_{ss})+\tau/C_{ss}$: your capacitor, in series with a resistance $\tau/C_{ss}$.

\noindent\textbf{Q.} Then the conductance should simply rise with frequency, as for any series $RC$. I see no peak.

\noindent\textbf{A.} You are right about the conductance itself. Multiply (\ref{yss}) above and below by $1-i\omega\tau$:
\begin{equation}
Y_{ss}=\frac{C_{ss}\,\omega^2\tau+i\omega C_{ss}}{1+\omega^2\tau^2},\qquad
G_p=\frac{C_{ss}}{\tau}\left(1-\frac{1}{1+\omega^2\tau^2}\right).
\end{equation}
$G_p$ climbs to the plateau $C_{ss}/\tau$ and has no maximum. The peak belongs to $G_p/\omega$. With $x=\omega\tau$,
\begin{equation}
\frac{G_p}{\omega}=\frac{C_{ss}\,x}{1+x^2}=\frac{C_{ss}}{x+1/x},\qquad
x+\frac1x=2+\left(\sqrt x-\frac{1}{\sqrt x}\right)^2\ge 2 ,
\label{peak}
\end{equation}
so the maximum is $C_{ss}/2$, at $\omega\tau=1$.

\noindent\textbf{Q.} Is division by $\omega$ more than a trick to make a peak?

\noindent\textbf{A.} It gives the energy lost per cycle. The mean power is $\tfrac12G_p|\delta\phi|^2$ and a cycle lasts $2\pi/\omega$, so the loss is $\pi(G_p/\omega)|\delta\phi|^2$. At low frequency the occupation follows the potential and the exchange is nearly reversible. At high frequency hardly any charge is exchanged during a cycle. The loss is largest in between.

The shape also carries information. Half height requires $x+1/x=4$, or $x^2-4x+1=0$, with roots $x=2\pm\sqrt3$. Since $(2+\sqrt3)(2-\sqrt3)=1$, the two half-height frequencies have the ratio $(2+\sqrt3)^2\approx13.93$, whatever $N$, $c$ and the bias are.

\section{From the cell to the surface}

\noindent\textbf{Q.} The potentiostat doesn't see $\phi$. There is a space charge, a Helmholtz layer and a resistive solution.

\noindent\textbf{A.} Let the ionized donors carry charge $Q_{sc}>0$ per area. The states carry $-qNf$ plus a constant. Neutrality puts $\sigma=qNf-Q_{sc}$, up to a constant, on the solution side. If no charge crosses the interface, the current from solution to electrode is
\begin{equation}
i=\frac{d\sigma}{dt}=qN\frac{df}{dt}-\frac{dQ_{sc}}{dt}.
\end{equation}
Raising $\phi$ reduces the bending, so $\delta Q_{sc}=-C_{sc}\,\delta\phi$ with $C_{sc}=dQ_{sc}/d\psi>0$. The two contributions add:
\begin{equation}
Y_p=i\omega C_{sc}+Y_{ss}.
\label{yp}
\end{equation}
The space charge is therefore in parallel and leaves the real part alone. The Helmholtz capacitance $C_H$ and the resistance $R_s$ carry the same current $i$, so their voltages add to $\delta\phi$. For measured admittance $Y_m$,
\begin{equation}
\frac1{Y_p}=\frac1{Y_m}-R_s-\frac1{i\omega C_H}.
\label{strip}
\end{equation}

\noindent\textbf{Q.} $C_H$ is large. What if I don't bother to remove it?

\noindent\textbf{A.} You still get a perfect-looking single peak, slightly wrong. Write $K_p=Y_p/(i\omega)=C_{sc}+C_{ss}/(1+i\omega\tau)$ and $A=C_H+C_{sc}$. The series combination is
\begin{align}
K&=\frac{C_HK_p}{C_H+K_p}=C_H-\frac{C_H^2}{C_H+K_p}\nonumber\\
&=C_H-\frac{C_H^2(1+i\omega\tau)}{A(1+i\omega\tau)+C_{ss}}
=C_H-\frac{C_H^2}{A+C_{ss}}\,\frac{1+i\omega\tau}{1+i\omega\tau'},
\end{align}
with $\tau'=\tau A/(A+C_{ss})$. Now split the last fraction:
\begin{equation}
\frac{1+i\omega\tau}{1+i\omega\tau'}=\frac{\tau}{\tau'}+\frac{1-\tau/\tau'}{1+i\omega\tau'},\qquad
1-\frac{\tau}{\tau'}=-\frac{C_{ss}}{A}.
\end{equation}
Hence
\begin{equation}
K=C_H-\frac{C_H^2}{A}+\frac{C'}{1+i\omega\tau'},\qquad
C'=\frac{C_H^2\,C_{ss}}{A(A+C_{ss})}.
\end{equation}
This is one relaxation again, with $\tau'<\tau$ and $C'<C_{ss}$. The width cannot reveal the error.

\noindent\textbf{Q.} And $R_s$?

\noindent\textbf{A.} That is worse, because it can make a peak without any states. With $C_{ss}=0$ and $C_H\to\infty$, $Y_m=i\omega C_{sc}/(1+i\omega R_sC_{sc})$. This has the form of (\ref{yss}), so $\mathrm{Re}\,Y_m/\omega$ peaks at $\omega=1/(R_sC_{sc})$ with height $C_{sc}/2$.

\section{The density}

\noindent\textbf{Q.} Good. I correct the data, double the peak height, and have $N$.

\noindent\textbf{A.} You have $N f_0(1-f_0)$. One spectrum cannot separate the factors. A second bias can, because $\tau$ also knows the occupation. From (\ref{f0}) and (\ref{tau}), $1-f_0=c\,n_1\tau=e\tau$, and therefore $f_0=1-e\tau$. Insert both in (\ref{yss}) and divide by $\tau$:
\begin{equation}
\frac{C_{ss}}{\tau}=\frac{qNe}{V_T}\,(1-e\tau).
\label{line}
\end{equation}
The plateau conductance against $\tau$ is a straight line. If $a$ is its intercept and $-b$ its slope, then $e=b/a$ and $N=V_Ta/(qe)$. Neither the band bending nor $f_0$ is needed.

\noindent\textbf{Q.} Any two biases?

\noindent\textbf{A.} No. They must differ clearly in occupation, and both peaks must be measurable. If $n_s\gg n_1$ at both, $e\tau\to0$ and the plateau tends to $qNe/V_T$: only the product $Ne$ is left. If $n_s\ll n_1$ at both, $\tau\to1/e$, which gives $e$, but $C_{ss}\to qNn_s/(n_1V_T)$ vanishes with $n_s$. Two biases on opposite sides of half filling, neither far from it, avoid both problems. Also, $f_0(1-f_0)=\tfrac14-(f_0-\tfrac12)^2$, so a bias scan has its largest $C_{ss}$ at $n_s=n_1$, equal to $qN/(4V_T)$. That is a second way to $N$.

\noindent\textbf{Q.} You still owe me the capture coefficient.

\noindent\textbf{A.} It needs $n_s$, and so the band bending. Let $u(z)$ be the local bending. The charge density is $qN_D(1-e^{-u/V_T})$ and Poisson's equation reads $u''=qN_D(1-e^{-u/V_T})/\varepsilon$. Multiply by $2u'$ and integrate from the bulk, where $u=u'=0$, to the surface:
\begin{equation}
(u')^2=\frac{2qN_D}{\varepsilon}\left[\psi-V_T+V_Te^{-\psi/V_T}\right].
\end{equation}
In depletion the exponential is small. Dropping it, $Q_{sc}=\varepsilon|u'|=\sqrt{2q\varepsilon N_D(\psi-V_T)}$, and differentiation gives
\begin{equation}
C_{sc}=\sqrt{\frac{q\varepsilon N_D}{2(\psi-V_T)}},\qquad
\psi=V_T+\frac{q\varepsilon N_D}{2C_{sc}^2}.
\label{csc}
\end{equation}
By (\ref{yp}), $\mathrm{Im}\,Y_p/\omega=C_{sc}+C_{ss}/(1+\omega^2\tau^2)$, so $C_{sc}$ is its high-frequency limit. Then $n_s=N_De^{-\psi/V_T}$, $c=(1/\tau-e)/n_s$, and (\ref{n1}) gives $E_c-E_t=kT\ln(cN_c/e)$.

\section{Numbers}

\noindent\textbf{Q.} Show me that this works on data not made from your formulas.

\noindent\textbf{A.} The data come from a nonlinear cell model: equation (\ref{rate}), the depletion charge, $C_H$ and $R_s$, linearized numerically about each steady state. It shares the physical assumptions, so it tests the algebra and the reduction, not the picture of a single level. The parameters are round: $T=300$ K, $V_T=25.852$ mV, relative permittivity 11.7, $N_D=10^{16}$ cm$^{-3}$, $N_c=2.8\times10^{19}$ cm$^{-3}$, $N=10^{11}$ cm$^{-2}$, $E_c-E_t=0.35$ eV, $c=10^{-9}$ cm$^3$/s, $C_H=10$ $\mu$F/cm$^2$ and $R_s=5$ $\Omega\,$cm$^2$. After correction by (\ref{strip}) the peaks give:

\begin{center}
\begin{tabular}{ccccc}
$\psi$ & peak & $\tau$ & $C_{ss}$ & $C_{ss}/\tau$\\
(V) & (kHz) & ($\mu$s) & (nF/cm$^2$) & (mS/cm$^2$)\\
\hline
0.12 & 21.221 & 7.500 & 124.116 & 16.5491\\
0.15 & 10.686 & 14.894 & 153.383 & 10.2982\\
0.18 & 7.385 & 21.552 & 100.637 & 4.6694
\end{tabular}
\end{center}

The peak frequency falls steadily with bending, while the height passes through a maximum, as (\ref{tau}) and (\ref{yss}) require. The half-height ratio at 0.15 V is 13.928. From the outer two rows,
\begin{align}
b&=\frac{16.5491-4.6694}{21.552-7.500}=0.8454\ \frac{\mathrm{mS/cm^2}}{\mu\mathrm{s}},\nonumber\\
a&=16.5491+0.8454\times7.500=22.890\ \mathrm{mS/cm^2}.
\end{align}
So $e=0.8454/22.890=0.03693\ \mu\mathrm{s}^{-1}=3.693\times10^4\ \mathrm{s}^{-1}$, and
\begin{equation}
N=\frac{0.025852\times0.022890}{1.602\times10^{-19}\times3.693\times10^4}
=1.00\times10^{11}\ \mathrm{cm^{-2}}\;(10^{15}\ \mathrm{m^{-2}}).
\end{equation}
The middle row was not used. The line predicts $22.890-0.8454\times14.894=10.30$ mS/cm$^2$ for it, as found. The bias scan agrees: its largest $C_{ss}$, 154.94 nF/cm$^2$ at $\psi=0.1448$ V, gives $4V_TC_{ss}/q=1.00\times10^{11}$ cm$^{-2}$.

At the middle bias $C_{sc}=81.76$ nF/cm$^2$, for which (\ref{csc}) returns $\psi=0.150$ V and $n_s=3.02\times10^{13}$ cm$^{-3}$. Then
\begin{equation}
c=\frac{6.714\times10^4-3.693\times10^4}{3.02\times10^{13}}=1.00\times10^{-9}\ \mathrm{cm^3/s},
\end{equation}
and $E_c-E_t=0.350$ eV.

\noindent\textbf{Q.} Real readings aren't that clean.

\noindent\textbf{A.} If the height at 0.12 V reads 1\% high, $N$ from the three-point line rises by 0.60\%; if the frequency there reads 1\% high, by 0.37\%. The capture coefficient is more delicate: a 5 mV error in $\psi$ changes it by a factor 1.21, since $n_s$ is exponential in $\psi$. The frequency at which $C_{sc}$ is read matters for the same reason. At $\psi=0.15$ V, reading it at $\omega\tau=10$ leaves part of $C_{ss}$ in and makes $c$ 16\% low. At $\omega\tau=100$ (1.1 MHz) the error is below 2\% even if the subtracted $R_s$ is 1\% too small. At $\omega\tau=1000$ the same error in $R_s$ makes $c$ 2.1 times too large. Leaving $C_H$ in gives $N=9.71\times10^{10}$ cm$^{-2}$, 2.9\% below the input. With $R_s$ also left in, a false peak of 40.7 nF/cm$^2$ stands at 365.5 kHz for $\psi=0.15$ V. The estimate $1/(2\pi R_sC_{sc})$ is 389 kHz; it omits the states and the finite $C_H$.

\section{Where it fails}

\noindent\textbf{Q.} Your perturbation is infinitesimal. Mine is 10 mV.

\noindent\textbf{A.} Integrating the nonlinear cell in time at $\psi=0.15$ V and $\omega\tau=1$ gives $G_p/\omega=76.69$ nF/cm$^2$ for a 0.5 mV voltage amplitude, equal to $C_{ss}/2$ to the digits shown. For 10 mV it gives 75.93, which is 1.0\% lower.

\noindent\textbf{Q.} And if the states lose electrons to the solution?

\noindent\textbf{A.} Add a loss $-kf$ to (\ref{rate}), with constant $k\ll1/\tau$. The current from surface to bulk is then $qN(df/dt+kf)$, with amplitude $qN(i\omega+k)\delta f$. Neglecting the small changes of $f_0$ and $\tau$,
\begin{equation}
G_p\approx C_{ss}\,\mathrm{Re}\,\frac{i\omega+k}{1+i\omega\tau}
=C_{ss}\,\frac{k+\omega^2\tau}{1+\omega^2\tau^2}.
\end{equation}
For $k\tau=0.01$ this adds 1\% at $\omega\tau=1$ but doubles $G_p$ at $\omega\tau=0.1$. The cell model, with this loss crossing the Helmholtz layer, gives a factor 2.01 there at $\psi=0.15$ V. The leakage current is only 4.8 $\mu$A/cm$^2$. An upturn of $G_p/\omega$ towards low frequency is thus a sign to look for.

\noindent\textbf{Q.} So light would spoil it too?

\noindent\textbf{A.} It can. In the dark, hole exchange is $9\times10^{-8}$ of electron exchange in this example, for equal capture coefficients and an intrinsic density of $10^{10}$ cm$^{-3}$. Under illumination, captured holes also empty the states, and a hole capture current of a few $\mu$A/cm$^2$ already amounts to a rate of $0.01/\tau$. The external circuit sees this differently from a loss to the solution. If no charge crosses the interface, the hole current to the surface cancels the extra electron current $qNkf$. With a constant hole density the upturn is then absent, and only $f_0$ and the relaxation rate shift slightly. If the hole density oscillates with the voltage, it adds terms that (\ref{rate}) does not contain.

\noindent\textbf{Q.} Does any real electrode look like this?

\noindent\textbf{A.} The parameters lie in the rough regime of moderately doped n-type silicon in an aqueous electrolyte; the level and its capture coefficient are chosen, not assigned to a known defect. Real state densities depend strongly on surface preparation, and $10^{11}$ cm$^{-2}$ stands for a fairly well prepared surface. One exposed assumption is uniformity. Suppose independent patches have a Gaussian spread of $\psi$ about 0.15 V with standard deviation 25 mV. The averaged peak is then 0.785 of the uniform height, so $C_{ss}$ reads about 21\% low, and the half-height ratio grows from 13.9 to 17.5. A width well above 13.9 therefore warns against using (\ref{line}) as it stands. A normal width proves less. Where $n_s\ll n_1$ in all patches, every $\tau$ is close to $1/e$ and the width returns to 13.9, yet $C_{ss}$ averages the exponential $n_s$ and reads higher than for a uniform surface at the mean bending.

The single level is another exposed assumption, since silicon surfaces often carry states spread over the gap. By (\ref{f0}) and (\ref{tau}), $f_0$ and $c\,n_s\tau$ depend only on $n_1/n_s$. If the states are spread evenly over a wide range of energy and share one capture coefficient, a change of bias therefore moves the peak in frequency but leaves its height unchanged. The peak is also wider than that of one level, with a half-height ratio near 29. If $c$ varies with energy, height and width can change with bias. Equation (\ref{line}) does not apply to such a surface, even if a straight line can be drawn through a few points. Silicon can also oxidize or dissolve in an aqueous electrolyte, which changes the surface during a scan and can add a current that (\ref{rate}) does not contain.

\noindent\textbf{Q.} And the rest of the semiconductor physics you ignored?

\noindent\textbf{A.} At $\psi=0.15$ V it is small here. For a mobility of 1000 cm$^2$/(V\,s), the drift-diffusion resistance of the depletion layer is $3\times10^{-6}$ of $\tau/C_{ss}$. This is too low, because mobility times surface field, $2\times10^7$ cm/s, exceeds the velocity $v\approx5\times10^6$ cm/s at which electrons can cross the barrier thermionically. That limit, $V_T/(qn_sv)$, is about $10^{-5}$ of $\tau/C_{ss}$. Either value supports the equilibrium assumed for $n_s$. Keeping the exponential in Poisson's equation lowers $C_{sc}$ by 0.3\%; reading that lower value with (\ref{csc}) would make $c$ about 3\% too large (at 0.12 V the figures are 1.1\% and 8\%). The surface field, 0.02 MV/cm, is far below the roughly 0.3 MV/cm at which silicon breaks down, and $N_D/N_c=3.6\times10^{-4}$ justifies nondegenerate statistics. Temperature matters more: with $c$ and $N_c$ fixed, $e$ rises by 4.6\% per kelvin, so the spectra that share one line must share one temperature. The remaining values are in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Inputs: T = 300 K, VT = 25.852 mV
relative permittivity = 11.7
donors = 1.0e+16 cm^-3, Nc = 2.8e+19 cm^-3
N = 1.00e+11 cm^-2, Ec-Et = 0.350 eV
c = 1.0e-09 cm^3/s, n1 = 3.693e+13 cm^-3
emission rate e = c n1 = 3.6933e+04 1/s
CH = 10.0 uF/cm2, Rs = 5.0 ohm cm2
Corrected simulated spectra, one line per band bending:
psi=0.12 V: f0=0.7230, peak at 21.221 kHz
  tau=7.500 us, (Gp/w)max=62.058 nF/cm2
  Css=124.116 nF/cm2, Csc=93.89 nF/cm2
  plateau Css/tau=16.5491 mS/cm2
psi=0.15 V: f0=0.4499, peak at 10.686 kHz
  tau=14.894 us, (Gp/w)max=76.691 nF/cm2
  Css=153.383 nF/cm2, Csc=81.76 nF/cm2
  plateau Css/tau=10.2982 mS/cm2
psi=0.18 V: f0=0.2040, peak at 7.385 kHz
  tau=21.552 us, (Gp/w)max=50.319 nF/cm2
  Css=100.637 nF/cm2, Csc=73.37 nF/cm2
  plateau Css/tau=4.6694 mS/cm2
half-height frequency ratio = 13.928
Extracted N = 1.0000e+11 cm^-2
Extracted e = 3.6933e+04 1/s
Extracted c = 9.9999e-10 cm^3/s
Extracted Ec-Et = 0.3500 eV
largest Css over bias = 154.937 nF/cm2
  reached at psi = 0.1448 V
N with CH left in = 9.7056e+10 cm^-2
N if height at 0.12 V reads 1% high: +0.60 %
N if frequency at 0.12 V reads 1% high: +0.37 %
Neglected or removed effects, at psi = 0.15 V:
raw G/w at w=1/tau, Rs and CH in: 80.125 nF/cm2
false Rs peak: 365.5 kHz, 40.73 nF/cm2
time-domain Gp/w, 0.5 mV drive: 76.690 nF/cm2
time-domain Gp/w, 10 mV drive: 75.931 nF/cm2
band-bending spread (std. dev.) = 25 mV:
  peak height / uniform height = 0.785
  half-height frequency ratio = 17.5
leak rate 0.01/tau: current = 4.79 uA/cm2
  Gp at w=0.1/tau rises by factor 2.010
hole/electron exchange rate (equal c) = 9.0e-08
transport/capture resistance = 2.9e-06
full/depletion Csc = 0.9967
surface field = 0.0196 MV/cm, ND/Nc = 3.6e-04
e rises per kelvin (fixed c, Nc) by 4.60 %
c changes by factor 1.213 for 5 mV error in psi
\end{verbatim}
